# Why a Born effective charge can exceed the nominal ionic charge: a numerical check

```python
# Result under test: Born charge of the cation in a two-site tight-binding chain,
#   Z = q + a*alpha*p/Delta = (1-n)*Delta*<1/E> + n*<E>/Delta
# a: period (nm); +Delta, -Delta: cation and anion levels (eV);
# t(d) = t0*(d0/d)**n: hopping strength at bond length d, d0 = a/2;
# alpha = -dt/dd at d0; E = sqrt(Delta^2 + 4 t0^2 cos^2(theta)), theta = k*a/2;
# q: static cation charge; p: bond order summed over spin; < >: average over k.
# Two electrons per cell, core charge +1 on each site, nominal charges +1 and -1.
# u: displacement of all cations to the right (nm). Time unit: hbar/eV.
import numpy as np
from scipy.integrate import quad
from scipy import constants as const

a, Delta, t0, n = 0.40, 2.0, 1.0, 3.5
d0 = a / 2
alpha = n * t0 / d0


def k_average(func):
    return quad(func, 0, np.pi, epsabs=1e-12, epsrel=1e-11)[0] / np.pi


def band(theta, t, D):
    return np.sqrt(D**2 + 4 * t**2 * np.cos(theta)**2)


def static_charge(t, D):
    return k_average(lambda x: D / band(x, t, D))


def mean_band(t, D):
    return k_average(lambda x: band(x, t, D))


def born_formula(t, D, power):
    return (1 - power) * static_charge(t, D) + power * mean_band(t, D) / D


def hoppings(u, t, power):
    return t * (d0 / (d0 - u))**power, t * (d0 / (d0 + u))**power


def cell_dipole(u, t_right, t_left, D, t_anion=0.0, nk=1000):
    """Cores minus two electrons at the Wannier centre (constant dropped)."""
    k = 2 * np.pi / a * (np.arange(nk) / nk - 0.5)
    f = -(t_right * np.exp(1j * k * (d0 - u))
          + t_left * np.exp(-1j * k * (d0 + u)))
    h = np.zeros((nk, 2, 2), complex)
    h[:, 0, 0] = D
    h[:, 1, 1] = -D + 2 * t_anion * np.cos(k * a)
    h[:, 0, 1], h[:, 1, 0] = f, f.conj()
    v = np.linalg.eigh(h)[1][:, :, 0]
    following = np.roll(v, -1, axis=0)
    site_x = np.array([-d0 + u, 0.0])
    following[-1] = following[-1] * np.exp(-2j * np.pi / a * site_x)
    loop = np.prod(np.sum(v.conj() * following, axis=1))
    return u + 2 * a / (2 * np.pi) * np.angle(loop)


def born_wannier(t, D, power, t_anion=0.0, nk=1000, left_sign=1):
    step, values = 1e-5, []
    for u in (step, -step):
        right, left = hoppings(u, t, power)
        values.append(cell_dipole(u, right, left_sign * left, D, t_anion, nk))
    return (values[0] - values[1]) / (2 * step)


def open_chain(cells, u_cation, u_anion):
    x = np.empty(2 * cells)
    x[0::2] = a * np.arange(cells) + u_cation
    x[1::2] = a * np.arange(cells) + d0 + u_anion
    hop = -t0 * (d0 / np.diff(x))**n
    h = np.diag(np.tile([Delta, -Delta], cells))
    h = h + np.diag(hop, 1) + np.diag(hop, -1)
    v = np.linalg.eigh(h)[1][:, :cells]
    rho = 2 * v @ v.T
    return np.sum(x * (1 - np.diag(rho))), rho


def bond_orders(t_right, t_left, nk=400):
    theta = np.pi * ((np.arange(nk) + 0.5) / nk - 0.5)
    f = -(t_right * np.exp(1j * theta) + t_left * np.exp(-1j * theta))
    h = np.zeros((nk, 2, 2), complex)
    h[:, 0, 0], h[:, 1, 1] = Delta, -Delta
    h[:, 0, 1], h[:, 1, 0] = f, f.conj()
    v = np.linalg.eigh(h)[1][:, :, 0]
    c = v[:, 0].conj() * v[:, 1]
    return (2 * np.mean(c * np.exp(1j * theta)).real,
            2 * np.mean(c * np.exp(-1j * theta)).real)


def electrons_crossing(u_final, duration=80.0, steps=4000, nk=64):
    """Electrons moved rightward through the right and left bond of a cation."""
    theta = np.pi * ((np.arange(nk) + 0.5) / nk - 0.5)
    forward, backward = np.exp(1j * theta), np.exp(-1j * theta)
    h = np.zeros((nk, 2, 2), complex)
    h[:, 0, 0], h[:, 1, 1] = Delta, -Delta
    h[:, 0, 1] = h[:, 1, 0] = -2 * t0 * np.cos(theta)
    v = np.linalg.eigh(h)[1][:, :, 0]
    A, B = v[:, 0], v[:, 1]
    dt = duration / steps

    def ramp(s):
        return u_final * s**3 * (10 - 15 * s + 6 * s**2)

    through_right = through_left = 0.0
    for i in range(steps):
        right, left = hoppings(ramp((i + 0.5) / steps), t0, n)
        f = -(right * forward + left * backward)
        e = np.sqrt(Delta**2 + abs(f)**2)
        c, s = np.cos(e * dt), np.sin(e * dt) / e
        A, B = (c * A - 1j * s * (Delta * A + f * B),
                c * B - 1j * s * (f.conj() * A - Delta * B))
        right, left = hoppings(ramp((i + 1) / steps), t0, n)
        w = A.conj() * B
        through_right += 4 * right * np.mean(w * forward).imag * dt
        through_left -= 4 * left * np.mean(w * backward).imag * dt
    return through_right, through_left


# Formula side for the example
q = static_charge(t0, Delta)
p = k_average(lambda x: 2 * t0 * np.cos(x)**2 / band(x, t0, Delta))
sin2_over_E = k_average(lambda x: np.sin(x)**2 / band(x, t0, Delta))
Z_dyn = a * alpha * p / Delta
Z = q + Z_dyn
E_ratio = mean_band(t0, Delta) / Delta

# Current integral and its reduction to the bond order
curvature = k_average(lambda x: np.sin(x)**2 / band(x, t0, Delta)**3)
assert abs(2 * a * alpha * t0 * Delta * curvature - Z_dyn) < 1e-8
assert abs(born_formula(t0, Delta, n) - Z) < 1e-8

# Wannier centres, also with alternating hopping signs of p-d bonds
Z_wannier = born_wannier(t0, Delta, n)
assert abs(Z_wannier - Z) < 2e-4
assert abs(born_wannier(t0, Delta, n, left_sign=-1) - Z) < 2e-4
Z_constant_hopping = born_wannier(t0, Delta, 0.0)
assert abs(Z_constant_hopping - q) < 2e-4

# Finite open chains: difference of two lengths removes the ends
du = 1e-4


def chain_slope(cells, move_cation):
    plus = (du, 0.0) if move_cation else (0.0, du)
    minus = (-du, 0.0) if move_cation else (0.0, -du)
    return (open_chain(cells, *plus)[0] - open_chain(cells, *minus)[0]) / (2 * du)


Z_open = (chain_slope(60, True) - chain_slope(40, True)) / 20
Z_anion = (chain_slope(60, False) - chain_slope(40, False)) / 20
assert abs(Z_open - Z) < 1e-3 and abs(Z_anion + Z) < 1e-3

# Site charge and bond orders in the middle of an open chain
mid = 60
rho_0 = open_chain(60, 0.0, 0.0)[1]
rho_p, rho_m = open_chain(60, du, 0.0)[1], open_chain(60, -du, 0.0)[1]
assert abs(1 - rho_0[mid, mid] - q) < 1e-6
assert abs(rho_0[mid, mid + 1] - p) < 1e-6
charge_slope = -(rho_p[mid, mid] - rho_m[mid, mid]) / (2 * du)
assert abs(charge_slope) < 1e-6
order_difference = rho_p[mid, mid + 1] - rho_p[mid, mid - 1]
assert abs(order_difference / (4 * alpha * du * sin2_over_E) - 1) < 1e-3

# Time-dependent current through each bond, in the linear regime
u_ramp = 1e-5
cross_right, cross_left = electrons_crossing(u_ramp)
cross_expected = -alpha * p * u_ramp / Delta
assert abs(cross_right / cross_expected - 1) < 3e-3
assert abs(cross_left / cross_expected - 1) < 3e-3

# Larger displacement: unequal bond currents must account for the site charge
u_second = 1e-3
second_right, second_left = electrons_crossing(u_second)
site_gain = open_chain(60, u_second, 0.0)[1][mid, mid] - rho_0[mid, mid]
assert abs((second_left - second_right) / site_gain - 1) < 1e-2

# Threshold exponent and limits
n_threshold = (1 - q) / (E_ratio - q)
assert n_threshold < 0.5
assert abs(born_wannier(t0, Delta, n_threshold) - 1) < 2e-4
for ratio in (0.2, 0.5, 1.0, 3.0):
    assert born_wannier(ratio * Delta, Delta, 0.5) > 1
assert born_wannier(0.2 * Delta, Delta, 0.3) < 1
r = 0.05
excess = born_wannier(r * Delta, Delta, n, nk=4000) - 1
assert abs(excess / ((2 * n - 1) * r**2) - 1) < 0.02
small_D = 0.02
Z_small = born_wannier(t0, small_D, n, nk=8000)
assert abs(Z_small / (4 * n * t0 / (np.pi * small_D)) - 1) < 0.01

# Polarization at finite displacement, one chain per area a^2
u_example = 0.01
to_uC_cm2 = const.e * 1e18 * 100
P_linear = Z * u_example / a**3 * to_uC_cm2
P_static = q * u_example / a**3 * to_uC_cm2
P_nominal = u_example / a**3 * to_uC_cm2
P_full = (cell_dipole(u_example, *hoppings(u_example, t0, n), Delta)
          / a**3 * to_uC_cm2)

# Neglected intersite exchange: response of hopping to bond order
eps_r = 6.0
V = const.e / (4 * np.pi * const.epsilon_0 * eps_r * d0 * 1e-9)
p_start = bond_orders(t0, t0)[0]


def exchange_dipole(u):
    bare_right, bare_left = hoppings(u, t0, n)
    right, left = bare_right, bare_left
    for _ in range(40):
        p_right, p_left = bond_orders(right, left)
        right = bare_right + V / 2 * (p_right - p_start)
        left = bare_left + V / 2 * (p_left - p_start)
    return cell_dipole(u, right, left, Delta)


Z_exchange = (exchange_dipole(1e-5) - exchange_dipole(-1e-5)) / 2e-5
assert abs(Z_exchange - (q + Z_dyn / (1 - V * sin2_over_E))) < 1e-3

# Other neglected effects
t_anion = 0.1
Z_anion_plus = born_wannier(t0, Delta, n, t_anion=t_anion)
Z_anion_minus = born_wannier(t0, Delta, n, t_anion=-t_anion)
eta = 0.005
Z_offdiagonal = 8 * eta * alpha * sin2_over_E
kT = const.k * 300 / const.e
log10_thermal = -Delta / kT / np.log(10)

print(f"period a = {a:.2f} nm, bond length d0 = {d0:.2f} nm")
print(f"level difference 2 Delta = {2*Delta:.1f} eV, hopping t0 = {t0:.1f} eV")
print(f"hopping exponent n = {n:.1f}, slope alpha = {alpha:.2f} eV/nm")
print(f"static cation charge q = {q:.4f} e")
print(f"electrons on the cation 1-q = {1-q:.4f}")
print(f"bond order p = {p:.4f}")
print(f"mean band energy ratio <E>/Delta = {E_ratio:.4f}")
print(f"bond-current part of Born charge = {Z_dyn:.4f} e")
print(f"Born charge, formula = {Z:.4f} e (nominal 1 e)")
print(f"Born charge, Wannier centres = {Z_wannier:.4f} e")
print(f"Born charge, open chains, cation moved = {Z_open:.4f} e")
print(f"Born charge, open chains, anion moved = {Z_anion:.4f} e")
print(f"Born charge with constant hopping = {Z_constant_hopping:.4f} e")
print(f"threshold exponent for Z above nominal = {n_threshold:.4f}")
print(f"time evolution to u = {u_ramp:.5f} nm, electrons moved rightward:")
print(f"  right bond {cross_right:.4e}, left bond {cross_left:.4e}")
print(f"  formula for each bond {cross_expected:.4e}")
print(f"time evolution to u = {u_second:.3f} nm, electrons moved rightward:")
print(f"  right bond {second_right:.4e}, left bond {second_left:.4e}")
print(f"  left minus right {second_left-second_right:.3e},"
      f" gain of cation in open chain {site_gain:.3e}")
print(f"bond-order difference, short minus long, per u ="
      f" {4*alpha*sin2_over_E:.3f} 1/nm")
print("scan of hopping at n = 3.5: t0 (eV), static charge (e), Born charge (e)")
for t in (0.25, 0.5, 1.0, 1.5, 2.0):
    Z_scan = born_wannier(t, Delta, n)
    assert abs(Z_scan - born_formula(t, Delta, n)) < 1e-3
    print(f"  {t:.2f}  {static_charge(t, Delta):.4f}  {Z_scan:.4f}")
print("scan of exponent at t0 = 1 eV: n, Born charge (e)")
for power in (0.5, 1.0, 2.0, 3.5):
    print(f"  {power:.1f}  {born_wannier(t0, Delta, power):.4f}")
print(f"small gap, 2 Delta = {2*small_D:.2f} eV: Born charge = {Z_small:.1f} e,"
      f" static charge = {static_charge(t0, small_D):.4f} e")
print(f"displacement u = {u_example:.3f} nm, electrons through each bond"
      f" (linear) = {alpha*p*u_example/Delta:.4f}")
print(f"polarization from nominal charge = {P_nominal:.3f} uC/cm2")
print(f"polarization from static charge = {P_static:.3f} uC/cm2")
print(f"polarization from Born charge = {P_linear:.3f} uC/cm2")
print(f"polarization at full finite u = {P_full:.3f} uC/cm2"
      f" ({100*(P_full/P_linear-1):+.2f} % against linear)")
print(f"neglected exchange (V fixed, t(d) including equilibrium exchange): relative permittivity {eps_r:.0f}, V = {V:.3f} eV,"
      f" Born charge becomes {Z_exchange:.3f} e")
print(f"neglected anion-anion hopping +{t_anion:.1f} / -{t_anion:.1f} eV:"
      f" Born charge {Z_anion_plus:.3f} / {Z_anion_minus:.3f} e")
print(f"neglected position element {eta:.3f} nm, if independent of bond length: change of Born charge"
      f" up to {Z_offdiagonal:.3f} e, either sign")
print(f"thermal carrier factor exp(-gap/2kT) at 300 K: 10^({log10_thermal:.1f})")
print("tests ok")
```

Printed output:

```
period a = 0.40 nm, bond length d0 = 0.20 nm
level difference 2 Delta = 4.0 eV, hopping t0 = 1.0 eV
hopping exponent n = 3.5, slope alpha = 17.50 eV/nm
static cation charge q = 0.8346 e
electrons on the cation 1-q = 0.1654
bond order p = 0.3814
mean band energy ratio <E>/Delta = 1.2160
bond-current part of Born charge = 1.3348 e
Born charge, formula = 2.1695 e (nominal 1 e)
Born charge, Wannier centres = 2.1695 e
Born charge, open chains, cation moved = 2.1695 e
Born charge, open chains, anion moved = -2.1695 e
Born charge with constant hopping = 0.8346 e
threshold exponent for Z above nominal = 0.4336
time evolution to u = 0.00001 nm, electrons moved rightward:
  right bond -3.3355e-05, left bond -3.3344e-05
  formula for each bond -3.3371e-05
time evolution to u = 0.001 nm, electrons moved rightward:
  right bond -3.3868e-03, left bond -3.2838e-03
  left minus right 1.029e-04, gain of cation in open chain 1.030e-04
bond-order difference, short minus long, per u = 15.864 1/nm
scan of hopping at n = 3.5: t0 (eV), static charge (e), Born charge (e)
  0.25  0.9849  1.0918
  0.50  0.9450  1.3469
  1.00  0.8346  2.1695
  1.50  0.7289  3.1837
  2.00  0.6426  4.2650
scan of exponent at t0 = 1 eV: n, Born charge (e)
  0.5  1.0253
  1.0  1.2160
  2.0  1.5974
  3.5  2.1695
small gap, 2 Delta = 0.04 eV: Born charge = 222.8 e, static charge = 0.0381 e
displacement u = 0.010 nm, electrons through each bond (linear) = 0.0334
polarization from nominal charge = 2.503 uC/cm2
polarization from static charge = 2.089 uC/cm2
polarization from Born charge = 5.431 uC/cm2
polarization at full finite u = 5.441 uC/cm2 (+0.18 % against linear)
neglected exchange (V fixed, t(d) including equilibrium exchange): relative permittivity 6, V = 1.200 eV, Born charge becomes 2.668 e
neglected anion-anion hopping +0.1 / -0.1 eV: Born charge 2.141 / 2.204 e
neglected position element 0.005 nm, if independent of bond length: change of Born charge up to 0.159 e, either sign
thermal carrier factor exp(-gap/2kT) at 300 K: 10^(-33.6)
tests ok
```
